# Wavelength of the Elastica Meander at Its First Vertical Slope: test program

```python
"""
Result under test: for in-phase meanders of one-sided growing steps with no
direct step repulsion, no edge diffusion and a linearized Gibbs-Thomson law,
  zeta_t = -d/dx { [alpha*m + beta*kappa_x] / (1+m^2) },  m = zeta_x,
the stationary profiles are elasticas, kappa = -zeta/ell^2, ell^2 = beta/alpha.
With theta0 the largest step angle and k = sin(theta0/2),
  wavelength / marginal wavelength = (2/pi) [2E(k) - K(k)],
which is 4 sqrt(pi)/Gamma(1/4)^2 = 0.539... at the first vertical slope.
Symbols: l terrace width, F deposition rate, D adatom diffusivity,
Omega site area, kappa = m_x/(1+m^2)^(3/2), r = edge/terrace transport ratio,
eps = sixfold stiffness anisotropy. Scaled tests use ell = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import ellipk, ellipe, gamma


def fourier_derivative(n, period):
    """Differentiation matrix on n (odd) equally spaced periodic points."""
    i = np.arange(n)
    diff = i[:, None] - i[None, :]
    mat = np.zeros((n, n))
    off = diff != 0
    mat[off] = 0.5 * (-1.0) ** diff[off] / np.sin(np.pi * diff[off] / n)
    return mat * 2 * np.pi / period


# ---------- two-dimensional diffusion on a meandering terrace ----------
NX, NS = 41, 7
X_GRID = 2 * np.pi * np.arange(NX) / NX
DX = fourier_derivative(NX, 2 * np.pi)


def terrace(amplitude, width, source, edge_value, inv_es_length=0.0):
    """Solve D=1 diffusion between zeta and zeta+width, zeta = amplitude*sin x.
    Returns lateral current and the flux feeding the step per unit x."""
    t = 0.5 * (1 - np.cos(np.pi * np.arange(NS) / (NS - 1)))
    powers = np.arange(NS)
    vand = t[:, None] ** powers
    dvand = np.zeros((NS, NS))
    dvand[:, 1:] = powers[1:] * t[:, None] ** (powers[1:] - 1)
    inverse = np.linalg.inv(vand)
    d_s = dvand @ inverse / width
    weights = width * (1.0 / (powers + 1)) @ inverse
    slope = np.repeat(amplitude * np.cos(X_GRID), NS)
    grad_z = np.kron(np.eye(NX), d_s)
    grad_x = np.kron(DX, np.eye(NS)) - slope[:, None] * grad_z
    normal = grad_z - slope[:, None] * grad_x
    system = grad_x @ grad_x + grad_z @ grad_z
    rhs = -source * np.ones(NX * NS)
    near = np.arange(NX) * NS
    far = near + NS - 1
    system[near] = np.eye(NX * NS)[near]
    rhs[near] = edge_value
    system[far] = normal[far]
    system[far, far] += inv_es_length * np.sqrt(1 + slope[far] ** 2)
    rhs[far] = 0.0
    c = np.linalg.solve(system, rhs)
    current = -(grad_x @ c).reshape(NX, NS) @ weights
    return current, (normal @ c)[near]


def sine_curvature(amplitude):
    m = amplitude * np.cos(X_GRID)
    return -amplitude * np.sin(X_GRID) / (1 + m ** 2) ** 1.5


def current_errors(width):
    """Relative errors of the two long-wave currents on a steep sine step."""
    m = np.cos(X_GRID)
    j_dep, feed = terrace(1.0, width, 1.0, np.zeros(NX))
    law_dep = width ** 2 / 2 * m / (1 + m ** 2)
    kap = sine_curvature(1.0)
    j_cap, _ = terrace(1.0, width, 0.0, -kap)
    law_cap = width * (DX @ kap) / (1 + m ** 2)
    balance = np.max(abs(feed - (width - DX @ j_dep))) / width
    return (np.max(abs(j_dep - law_dep)) / np.max(abs(law_dep)),
            np.max(abs(j_cap - law_cap)) / np.max(abs(law_cap)), balance)


coarse, fine = current_errors(0.04), current_errors(0.02)
for part in (0, 1):
    assert fine[part] < 0.06 and coarse[part] / fine[part] > 1.7
assert coarse[2] < 1e-4 and fine[2] < 1e-4


def growth_rate(q, width, deposition, capillary):
    """Full linear rate / Omega; capillary = D*c_eq*Gamma."""
    th = np.tanh(q * width)
    return (deposition * (1 / np.cosh(q * width) - 1)
            + deposition * width * q * th - capillary * q ** 3 * th)


small = 1e-3
_, feed = terrace(small, 0.3, 1.0, -0.05 * sine_curvature(small))
measured = 2 / NX * np.sum(feed * np.sin(X_GRID)) / small
assert abs(measured / growth_rate(1.0, 0.3, 1.0, 0.05) - 1) < 1e-3
q_small = 0.01
assert abs(growth_rate(q_small, 1.0, 1.0, 0.0) / (q_small ** 2 / 2) - 1) < 1e-3

# leaky step edge: small-slope uphill current is reduced by 1/(1+l/d)
j_leak, _ = terrace(small, 0.02, 1.0, np.zeros(NX), inv_es_length=1 / 0.03)
leak = 2 / NX * np.sum(j_leak * np.cos(X_GRID)) / small / (0.02 ** 2 / 2)
assert abs(leak * (1 + 0.02 / 0.03) - 1) < 0.01


# ---------- stationary family ----------
def ratio_elliptic(theta0):
    k2 = np.sin(theta0 / 2) ** 2
    return 2 / np.pi * (2 * ellipe(k2) - ellipk(k2))


NODES, GAUSS = np.polynomial.legendre.leggauss(80)


def ratio_quadrature(theta0, r=0.0, eps=0.0):
    """Wavelength ratio with edge diffusion r or anisotropy eps (not both).
    For r > 0 the value at 90 degrees is a limit: the amplitude diverges there."""
    assert r * eps == 0

    def potential(th):
        c = np.cos(th)
        edge = r * np.log1p(c / r) if r > 0 else 0.0
        return c - edge + eps * (np.cos(7 * th) / 14 - np.cos(5 * th) / 10)

    phi = np.pi / 4 * (NODES + 1)
    th = theta0 * np.sin(phi)
    moment = np.sqrt(2 * (potential(th) - potential(theta0)))
    integrand = (np.cos(th) * (1 + eps * np.cos(6 * th)) / moment
                 * theta0 * np.cos(phi))
    wavelength = 4 * np.pi / 4 * np.sum(GAUSS * integrand)
    return wavelength / (2 * np.pi * np.sqrt((1 + r) * (1 + eps)))


def integrate_quarter(theta0, r=0.0, eps=0.0):
    """Follow the step from inflection to crest: quarter length, height, arc.
    The second value is the height only for r = 0."""
    def rhs(s, y):
        th, moment, _ = y
        c = np.cos(th)
        force = np.sin(th) * (c / (c + r) if r > 0 else 1.0)
        return [moment / (1 + eps * np.cos(6 * th)), -force, c]

    def crest(s, y):
        return y[0]
    crest.terminal = True
    sol = solve_ivp(rhs, (0, 50), [theta0, 0.0, 0.0], method="DOP853",
                    events=crest, rtol=1e-11, atol=1e-12)
    assert len(sol.t_events[0]) == 1
    end = sol.y_events[0][0]
    return end[2], -end[1], sol.t_events[0][0]


for angle in (0.3, 0.8, 1.2, np.pi / 2):
    quarter, height, arc = integrate_quarter(angle)
    assert abs(4 * quarter / (2 * np.pi) - ratio_elliptic(angle)) < 1e-8
    assert abs(height - 2 * np.sin(angle / 2)) < 1e-8
for r, eps in ((0.5, 0.0), (0.0, 0.1), (0.0, -0.1)):
    quarter = integrate_quarter(1.2, r, eps)[0]
    direct = 4 * quarter / (2 * np.pi * np.sqrt((1 + r) * (1 + eps)))
    assert abs(direct - ratio_quadrature(1.2, r, eps)) < 1e-7

vertical = np.pi / 2
quarter_v, height_v, arc_v = integrate_quarter(vertical)
ratio_direct = 4 * quarter_v / (2 * np.pi)
ratio_closed = 4 * np.sqrt(np.pi) / gamma(0.25) ** 2
beta_integral = quad(lambda p: np.sin(p) ** 2 / np.sqrt(1 + np.sin(p) ** 2),
                     0, np.pi / 2)[0]        # u = sin p
assert abs(ratio_direct - ratio_closed) < 1e-8
assert abs(4 * np.sqrt(2) * beta_integral / (2 * np.pi) - ratio_direct) < 1e-8
assert abs(arc_v - ellipk(0.5)) < 1e-8
angles = np.linspace(0.01, vertical, 200)
assert np.all(np.diff(ratio_elliptic(angles)) < 0)
weak = 0.05
weak_ratio = 4 * integrate_quarter(weak)[0] / (2 * np.pi)
assert abs((1 - weak_ratio) / (3 * weak ** 2 / 16) - 1) < 0.01
assert abs(ratio_quadrature(vertical, r=1e3) - 1) < 0.01

# ---------- stationarity and instability in the evolution equation ----------
theta_test, n_pde = 0.8, 41
period = 2 * np.pi * ratio_elliptic(theta_test)
x = period * np.arange(n_pde) / n_pde
profile = solve_ivp(lambda s, y: [y[1], -y[0] * (1 + y[1] ** 2) ** 1.5],
                    (0, period), [0.0, np.tan(theta_test)], method="DOP853",
                    t_eval=x, rtol=1e-12, atol=1e-13, max_step=0.02)
zeta, slope = profile.y
d1 = fourier_derivative(n_pde, period)


def evolution(z):
    m = d1 @ z
    kappa = (d1 @ m) / (1 + m ** 2) ** 1.5
    return -d1 @ ((m + d1 @ kappa) / (1 + m ** 2))


assert np.max(abs(evolution(zeta))) < 1e-3
step = 1e-5
jacobian = np.array([(evolution(zeta + step * e) - evolution(zeta - step * e))
                     / (2 * step) for e in np.eye(n_pde)]).T
unstable_rate = np.max(np.linalg.eigvals(jacobian).real)
assert unstable_rate > 0.05
dx = period / n_pde
second_variation = dx * np.sum(slope ** 2 / (1 + slope ** 2) ** 1.5 - zeta ** 2)
predicted = -dx * np.sum(slope ** 4 / (1 + slope ** 2) ** 1.5)
assert abs(second_variation - predicted) < 1e-6 and second_variation < 0
assert abs(np.mean(zeta)) < 1e-8

# ---------- worked example: round parameters, lengths in nm, energies in eV --
spacing, width, flux = 0.25, 3.0, 0.003     # flux in monolayers per second
temperature, attempt, stiffness = 420.0, 1e13, 1.0
e_hop, e_form, e_block, e_edge = 0.4, 0.6, 0.2, 1.0
kb = const.k / const.e


def lengths(temp):
    kt = kb * temp
    mobility = spacing ** 2 * attempt * np.exp(-(e_hop + e_form) / kt)
    capillary_length = spacing ** 2 * stiffness / kt
    ell = np.sqrt(2 * mobility * capillary_length / (flux * width))
    return mobility, capillary_length, ell


mobility, cap_length, ell = lengths(temperature)
kt = kb * temperature
alpha = flux * width ** 2 / 2
beta = mobility * cap_length * width
lam_c = 2 * np.pi * ell
lam_v = ratio_closed * lam_c
q_full = brentq(lambda q: growth_rate(q, width, flux, mobility * cap_length),
                0.5 / ell, 1.5 / ell)
shift_width = 100 * (2 * np.pi / q_full / lam_c - 1)
es_length = spacing * (np.exp(e_block / kt) - 1)
shift_es = 100 * (np.sqrt(1 + width / es_length) - 1)


def edge_ratio(energy):
    return spacing / width * np.exp((e_hop + e_form - energy) / kt)


diffusivity = spacing ** 2 * attempt * np.exp(-e_hop / kt)
island = spacing * (diffusivity / (spacing ** 2 * flux)) ** (1 / 6)
contact = np.arccos(spacing / width)
err_dep, err_cap, _ = current_errors(width / ell)

print(f"atomic spacing {spacing} nm, terrace width {width} nm")
print(f"temperature {temperature} K, kT {kt:.5f} eV")
print(f"deposition {flux} monolayer/s, attempt rate {attempt:.0e} 1/s")
print(f"step stiffness {stiffness} eV/nm")
print(f"hop barrier {e_hop} eV, adatom formation energy {e_form} eV")
print(f"Omega*D*c_eq {mobility:.4f} nm2/s")
print(f"capillary length Gamma {cap_length:.4f} nm")
print(f"alpha {alpha:.5f} nm2/s, beta {beta:.4f} nm4/s")
print(f"elastica length ell {ell:.3f} nm")
print(f"marginal wavelength {lam_c:.2f} nm")
print(f"fastest-growing wavelength {np.sqrt(2) * lam_c:.2f} nm")
print(f"integral of u^2/sqrt(1-u^4) from 0 to 1: {beta_integral:.6f}")
print(f"Euler gamma(1/4) {gamma(0.25):.6f}")
print(f"vertical ratio, closed form {ratio_closed:.8f}")
print(f"vertical ratio, integrated profile {ratio_direct:.8f}")
print(f"vertical-slope wavelength {lam_v:.2f} nm")
print(f"vertical amplitude {height_v * ell:.2f} nm "
      f"(A/ell {height_v:.6f})")
print(f"vertical peak-to-valley {2 * height_v * ell:.2f} nm")
print(f"vertical arc length per period {4 * arc_v * ell:.2f} nm")
print("family: angle (deg), amplitude (nm), wavelength (nm), ratio")
for degrees in (10, 30, 45, 60, 75, 90):
    th = np.radians(degrees)
    value = ratio_elliptic(th)
    print(f"  {degrees:3d} {2 * ell * np.sin(th / 2):8.3f} "
          f"{value * lam_c:8.3f} {value:.5f}")
print(f"instability test angle {np.degrees(theta_test):.2f} deg")
print(f"  growth rate {unstable_rate:.4f} alpha/ell^2 "
      f"= {unstable_rate * alpha / ell ** 2:.3e} 1/s")
print(f"  second variation along profile {second_variation:.5f} ell")
print("sizes of neglected effects:")
print(f"terrace width / ell {width / ell:.4f}")
print(f"finite width: marginal wavelength shift {shift_width:.3f} %")
print(f"steep sine step, deposition current error {100 * err_dep:.1f} %")
print(f"steep sine step, capillary current error {100 * err_cap:.1f} %")
print(f"extra step-edge barrier {e_block} eV, length {es_length:.1f} nm")
print(f"leaky edge: marginal wavelength shift {shift_es:.2f} %")
for energy in (e_edge, e_edge - 0.1):
    r = edge_ratio(energy)
    print(f"edge transport energy {energy:.1f} eV: r {r:.4f}, "
          f"vertical ratio {ratio_quadrature(vertical, r=r):.4f}")
for eps in (0.1, -0.1):
    print(f"stiffness anisotropy {eps:+.1f}: vertical ratio "
          f"{ratio_quadrature(vertical, eps=eps):.4f}")
print(f"normal step spacing = one atom at {np.degrees(contact):.2f} deg, "
      f"ratio there {ratio_elliptic(contact):.4f}")
print(f"island spacing, scaling estimate {island:.1f} nm")
for temp in (temperature - 10, temperature + 10):
    print(f"marginal wavelength at {temp:.0f} K "
          f"{2 * np.pi * lengths(temp)[2]:.2f} nm")
print("no test failed")
```

Printed output:

```
atomic spacing 0.25 nm, terrace width 3.0 nm
temperature 420.0 K, kT 0.03619 eV
deposition 0.003 monolayer/s, attempt rate 1e+13 1/s
step stiffness 1.0 eV/nm
hop barrier 0.4 eV, adatom formation energy 0.6 eV
Omega*D*c_eq 0.6258 nm2/s
capillary length Gamma 1.7269 nm
alpha 0.01350 nm2/s, beta 3.2418 nm4/s
elastica length ell 15.496 nm
marginal wavelength 97.37 nm
fastest-growing wavelength 137.70 nm
integral of u^2/sqrt(1-u^4) from 0 to 1: 0.599070
Euler gamma(1/4) 3.625610
vertical ratio, closed form 0.53935260
vertical ratio, integrated profile 0.53935260
vertical-slope wavelength 52.51 nm
vertical amplitude 21.92 nm (A/ell 1.414214)
vertical peak-to-valley 43.83 nm
vertical arc length per period 114.92 nm
family: angle (deg), amplitude (nm), wavelength (nm), ratio
   10    2.701   96.810 0.99429
   30    8.021   92.368 0.94866
   45   11.860   86.136 0.88466
   60   15.496   77.430 0.79525
   75   18.867   66.243 0.68035
   90   21.915   52.515 0.53935
instability test angle 45.84 deg
  growth rate 0.3208 alpha/ell^2 = 1.804e-05 1/s
  second variation along profile -0.70820 ell
sizes of neglected effects:
terrace width / ell 0.1936
finite width: marginal wavelength shift -0.156 %
steep sine step, deposition current error 10.2 %
steep sine step, capillary current error 17.7 %
extra step-edge barrier 0.2 eV, length 62.5 nm
leaky edge: marginal wavelength shift 2.37 %
edge transport energy 1.0 eV: r 0.0833, vertical ratio 0.6235
edge transport energy 0.9 eV: r 1.3206, vertical ratio 0.8618
stiffness anisotropy +0.1: vertical ratio 0.5181
stiffness anisotropy -0.1: vertical ratio 0.5645
normal step spacing = one atom at 85.22 deg, ratio there 0.5872
island spacing, scaling estimate 15.3 nm
marginal wavelength at 410 K 70.36 nm
marginal wavelength at 430 K 132.69 nm
no test failed
```
